# Passive quenching of a single-photon avalanche diode: current transient, avalanche charge and recharge

## Statement

A single-photon avalanche diode (SPAD) is biased above its breakdown voltage $V_B$ by the excess voltage $V_{ex}$, in series with a quench transistor of resistance $R_L$. The diode has avalanche resistance $R_d$ and capacitance $C_d$, and the node between diode and transistor has stray capacitance $C_s$. Let $C=C_d+C_s$, and let an avalanche start at $t=0$. Under the premises listed below, the following results hold.

**1. Avalanche current.** While the avalanche is on,

$$I(t)=I_f+\left(\frac{V_{ex}}{R_d}-I_f\right)e^{-t/\tau_q},\qquad I_f=\frac{V_{ex}}{R_d+R_L},\qquad \tau_q=C\,\frac{R_dR_L}{R_d+R_L}.$$

**2. Quenching condition.** With latching current $I_q<V_{ex}/R_d$, the avalanche stops if and only if $I_f<I_q$, that is, if and only if

$$R_L>\frac{V_{ex}}{I_q}-R_d .$$

It then stops at the time

$$t_q=\tau_q\ln\frac{V_{ex}/R_d-I_f}{I_q-I_f}.$$

**3. Avalanche charge.** The charge that has passed through the avalanche by the time $t_q$ is

$$Q=\tau_q\left(\frac{V_{ex}}{R_d}-I_q\right)+I_f\,t_q .$$

With $V_q=R_dI_q$ and $\tau_r=R_LC$, it lies within the bounds

$$C(V_{ex}-V_q)<Q<C(V_{ex}-V_q)\left(1+\frac{t_q}{\tau_r}\right).$$

**4. Recharge.** At a time $t'=t-t_q$ after quenching, the excess voltage across the diode is

$$v(t')=V_{ex}-(V_{ex}-V_q)\,e^{-t'/\tau_r}.$$

**5. Limiting forms.** For $R_L\gg R_d$, $I_f$ tends to $V_{ex}/R_L$ and $\tau_q$ to $R_dC$, in the sense that the ratios tend to 1. If in addition $V_q\ll V_{ex}$, with $I_f<I_q$ maintained as set out in Step 6, then $Q\approx CV_{ex}$ and $v(t')\approx V_{ex}(1-e^{-t'/\tau_r})$.

## Premises and conventions

The cathode is held at the fixed potential $V_B+V_{ex}$, where $V_B>0$ is the magnitude of the reverse breakdown voltage. The anode is the pixel node, and the quench transistor connects it to ground. Current is counted positive from cathode to anode inside the diode, and from the node to ground in the transistor.

The voltage across the diode is written $V_B+v$, so that $v$ is the instantaneous excess voltage. The node potential is then

$$u=(V_B+V_{ex})-(V_B+v)=V_{ex}-v .$$

The model rests on these premises:

- **Avalanche branch.** While the avalanche is on, it carries the current $I=v/R_d$, with constant $R_d$. Its build-up is taken as instantaneous.
- **Off state.** While the avalanche is off, the diode carries no conduction current.
- **Capacitances.** $C_d$ lies across the diode and $C_s$ lies between node and ground. Both are constant.
- **Quench transistor.** Its drain current is $u/R_L$, with constant $R_L$ over the whole voltage swing.
- **Latching.** The avalanche ends at the moment when its current has fallen to a fixed value $I_q$, where $0<I_q<V_{ex}/R_d$.
- **Single event.** Before $t=0$ the diode is fully charged, with $v=V_{ex}$ and $u=0$. No second avalanche starts during the recharge.

## Proof

### Step 1: the node equation

Two currents enter the node from the diode: the avalanche current $I$ and the displacement current $C_d\,dv/dt$. Two currents leave it: $u/R_L$ through the transistor and $C_s\,du/dt$ into the stray capacitance. Kirchhoff's current law gives

$$I+C_d\frac{dv}{dt}=\frac{u}{R_L}+C_s\frac{du}{dt}.$$

Since $u=V_{ex}-v$ and $V_{ex}$ is constant, $du/dt=-dv/dt$. Substituting this and collecting the derivatives gives

$$C\frac{dv}{dt}=\frac{V_{ex}-v}{R_L}-I,\qquad C=C_d+C_s. \tag{A}$$

The two capacitances add because the cathode and ground are both at fixed potentials. Equation (A) holds with the avalanche on or off; the two cases differ in $I$.

### Step 2: the discharge

With the avalanche on, $I=v/R_d$ and (A) becomes

$$C\frac{dv}{dt}=\frac{V_{ex}}{R_L}-v\left(\frac1{R_L}+\frac1{R_d}\right).$$

The right-hand side vanishes at

$$v=V_f=V_{ex}\frac{R_d}{R_d+R_L}.$$

Subtracting this stationary value leaves a homogeneous equation for $v-V_f$:

$$\frac{d}{dt}(v-V_f)=-\frac{v-V_f}{\tau_q},\qquad \frac1{\tau_q}=\frac1C\left(\frac1{R_d}+\frac1{R_L}\right).$$

The currents are finite, so the capacitor voltage cannot jump at $t=0$, and $v(0)=V_{ex}$. Hence

$$v(t)=V_f+(V_{ex}-V_f)e^{-t/\tau_q}.$$

Division by $R_d$ gives Result 1, because $V_f/R_d=V_{ex}/(R_d+R_L)=I_f$. The discharge is governed by $R_d$ and $R_L$ in parallel, while the final current is set by the two in series.

### Step 3: the quenching condition

The initial current $V_{ex}/R_d$ exceeds $I_f$, since $R_d<R_d+R_L$. The coefficient of the exponential is therefore positive, and $I(t)$ falls strictly towards $I_f$ while staying above it at every finite time.

If $I_f\ge I_q$, then $I(t)>I_q$ at every finite time. The latching current is not reached, and the avalanche continues with a current tending to $I_f$.

If $I_f<I_q$, the current starts above $I_q$ and tends to a value below it. By continuity and strict decrease, it crosses $I_q$ once. Setting $I(t_q)=I_q$ in Result 1 gives

$$e^{-t_q/\tau_q}=\frac{I_q-I_f}{V_{ex}/R_d-I_f},$$

and the logarithm yields the stated $t_q$. Rearranging $V_{ex}/(R_d+R_L)<I_q$ gives the condition on $R_L$. This proves Result 2.

The condition also limits the speed of the recharge. Multiplying the inequality for $R_L$ by $C$ gives

$$\tau_r=R_LC>C\left(\frac{V_{ex}}{I_q}-R_d\right).$$

A constant ballast that quenches the avalanche thus cannot have a recharge time constant at or below the right-hand side.

### Step 4: the avalanche charge

Define $Q=\int_0^{t_q}I\,dt$. Differentiating Result 1 shows that $\tau_q\,dI/dt=I_f-I$, or

$$I=I_f-\tau_q\frac{dI}{dt}.$$

Integration from $0$ to $t_q$, with $I(0)=V_{ex}/R_d$ and $I(t_q)=I_q$, gives

$$Q=I_ft_q+\tau_q\left(\frac{V_{ex}}{R_d}-I_q\right).$$

The bounds follow from a charge balance. At $t_q$ the excess voltage is $v=R_dI_q=V_q$. Integrating (A) over the same interval gives

$$C(V_q-V_{ex})=Q_L-Q,\qquad Q_L=\int_0^{t_q}\frac{V_{ex}-v}{R_L}\,dt,$$

and therefore

$$Q=C(V_{ex}-V_q)+Q_L .$$

The first term is the charge that discharges $C_d$ and charges $C_s$, as $v$ falls and $u$ rises by $V_{ex}-V_q$. The second is the charge that passes through the transistor while the avalanche is on. For $0<t<t_q$ the falling voltage satisfies $V_q<v<V_{ex}$, so the integrand lies between $0$ and $(V_{ex}-V_q)/R_L$. Hence

$$0<Q_L<\frac{(V_{ex}-V_q)\,t_q}{R_L}=C(V_{ex}-V_q)\frac{t_q}{\tau_r}.$$

Adding $C(V_{ex}-V_q)$ throughout proves the bounds in Result 3.

### Step 5: the recharge

At $t'=0$ the avalanche current drops to zero, while the capacitor voltage remains continuous at $v=V_q$. With $I=0$ and $u=V_{ex}-v$, equation (A) reads

$$\frac{du}{dt'}=-\frac{u}{R_LC}.$$

Its solution with $u(0)=V_{ex}-V_q$ is

$$u(t')=(V_{ex}-V_q)e^{-t'/\tau_r}.$$

Since $v=V_{ex}-u$, this is Result 4. The node pulse thus has height $V_{ex}-V_q$ and decays with the time constant $\tau_r$.

The time to recover a fraction $f$ of the excess voltage, with $V_q/V_{ex}\le f<1$, follows from $v(t_f)=fV_{ex}$:

$$t_f=\tau_r\ln\frac{V_{ex}-V_q}{(1-f)V_{ex}}.$$

The charge passing through the transistor during the complete recharge is

$$\int_0^\infty\frac{u}{R_L}\,dt'=\frac{(V_{ex}-V_q)\tau_r}{R_L}=C(V_{ex}-V_q).$$

Together with $Q_L$ from Step 4 this equals $Q$. Over the full cycle, the transistor therefore carries the same charge as the avalanche.

### Step 6: the limiting forms

The final current and the discharge time can be written with a common factor:

$$I_f=\frac{V_{ex}}{R_L}\,\frac{R_L}{R_L+R_d},\qquad \tau_q=R_dC\,\frac{R_L}{R_L+R_d}.$$

Let $R_L\to\infty$ with $R_d$, $C$, $V_{ex}$ and $I_q$ fixed. The common factor tends to 1, which gives the first part of Result 5. In the same limit $I_f\to0$, so $t_q$ tends to the finite value $R_dC\ln(V_{ex}/V_q)$, while $\tau_r$ grows without bound. Thus $t_q/\tau_r\to0$, and the two bounds on $Q$ close on

$$Q\to C(V_{ex}-V_q).$$

If $V_q/V_{ex}$ is then made small, this charge approaches $CV_{ex}$, and the recharge law approaches $V_{ex}(1-e^{-t'/\tau_r})$.

The order of the two limits matters. Multiplying $I_f<I_q$ by $R_d/V_{ex}$ gives

$$\frac{R_d}{R_d+R_L}<\frac{V_q}{V_{ex}}.$$

The residual voltage fraction can therefore be made small under maintained quenching only if $R_d/R_L$ is made small as well. This completes the proof.

## Numerical illustration: a CMOS pixel with transistor quench

Consider a model pixel with total node capacitance $C=$ 30 fF and excess voltage $V_{ex}=$ 3 V. The remaining parameters are assumed: avalanche resistance $R_d=$ 1 kΩ, transistor resistance $R_L=$ 200 kΩ and latching current $I_q=$ 0.1 mA.

**Does it quench?** The final current is $I_f=$ 0.0149 mA, which is below $I_q$. Equivalently, $R_L$ exceeds the required minimum $V_{ex}/I_q-R_d=$ 29.0 kΩ. The avalanche therefore stops.

**Discharge.** The current starts at $V_{ex}/R_d=$ 3.00 mA and relaxes with $\tau_q=$ 29.9 ps. It reaches the latching current at $t_q=$ 106 ps, when the residual excess voltage is $V_q=$ 0.100 V.

**Charge.** Result 3 gives the following values.

| Quantity | Value in fC |
|---|---|
| Lower bound, $C(V_{ex}-V_q)$ | 87.0 |
| Avalanche charge, $Q$ | 88.2 |
| Upper bound, $C(V_{ex}-V_q)(1+t_q/\tau_r)$ | 88.5 |
| Simple estimate, $CV_{ex}$ | 90.0 |

The avalanche charge corresponds to 5.50 × 10⁵ elementary charges, and its ratio to the simple estimate is 0.979.

**Recharge.** The time constant is $\tau_r=$ 6.00 ns. Recovery to the fraction $f=$ 0.9 of the excess voltage takes $t_f=$ 13.6 ns after quenching, or 13.7 ns after the start of the avalanche. In this model pixel the recharge takes more than a hundred times as long as the discharge to the latching current.